# Surface Conduction and the Electrophoretic Mobility of a Thin-Double-Layer Sphere: test program

```python
"""
Result under test: an insulating sphere with a thin double layer has mobility
    M = (eps*zeta/eta) / (1 + Du),   Du = K_surface / (K_bulk * radius),
when the salt concentration outside the double layer stays uniform.
eps: permittivity, eta: viscosity, zeta: zeta potential, kappa: inverse Debye
length, beta: dipole coefficient in phi = -E (r - beta a^3/r^2) cos(theta).
Reduced potentials are in units of kT/e; reduced lengths in units of the radius.
The salt is 1:1 with equal ion diffusivities D; m = eps (kT/e)^2 / (eta D).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp


def tangential_factor(du, delta):
    """Surface tangential field / (E sin theta), from the radial conduction
    equation through a layer of decay length delta with excess conductance du."""
    def rhs(t, y):
        r = 1 + delta * t
        k = 1 + du / delta * np.exp(-t)
        return [delta * y[1] / (r * r * k), 2 * delta * k * y[0]]
    end = 40.0
    sol = solve_ivp(rhs, (0, end), [1.0, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-14)
    f, q = sol.y[:, -1]
    r = 1 + delta * end
    applied = (2 * f / r + q / r**2) / 3
    return 1.0 / applied


def reciprocal_mobility(kappa_a, beta):
    """Mobility / (eps zeta/eta) for small zeta and uniform salt outside the
    double layer, at any kappa*a and for a given dipole beta, from the
    reciprocal theorem: electric force on sphere and on its diffuse charge,
    weighted with the Stokes flow of a translating sphere."""
    def integrand(x):
        r = 1 + x / kappa_a
        s = 1 / r
        charge = -kappa_a**2 * s * np.exp(-x)
        radial_e, polar_e = 1 + 2 * beta * s**3, 1 - beta * s**3
        radial_u, polar_u = 1.5 * s - 0.5 * s**3, 0.75 * s + 0.25 * s**3
        weight = -1 + radial_e * radial_u / 3 + 2 * polar_e * polar_u / 3
        return charge * r * r * weight / kappa_a
    return 2 / 3 * quad(integrand, 0, 60, limit=300, epsabs=1e-11)[0]


def psi_profile(x, zeta):
    """Poisson-Boltzmann potential at distance x (Debye lengths) from a plane."""
    return 4 * np.arctanh(np.tanh(zeta / 4) * np.exp(-x))


def layer_integral(func):
    return quad(func, 0, 45, limit=300, epsabs=1e-12)[0]


def chemi_slip(zeta):
    return 4 * np.log(np.cosh(zeta / 4))


def layer_matrix(zeta, kappa_a, m, stern_du):
    """Excess surface fluxes of cation and anion (rows) per unit gradient of
    reduced potential and of ln(salt) (columns); cations fill the Stern layer."""
    mat = np.zeros((2, 2))
    for row, sign in enumerate((1, -1)):
        def excess(x):
            return np.expm1(-sign * psi_profile(x, zeta))

        def electro_flow(x):
            return excess(x) * (zeta - psi_profile(x, zeta))

        def chemi_flow(x):
            return excess(x) * (chemi_slip(zeta) - chemi_slip(psi_profile(x, zeta)))
        gamma = layer_integral(excess) / kappa_a
        if sign > 0:
            gamma += 2 * stern_du
        mat[row, 0] = sign * gamma - m * layer_integral(electro_flow) / kappa_a
        mat[row, 1] = gamma + m * layer_integral(chemi_flow) / kappa_a
    return mat


def two_ion_mobility(zeta, mat, omega_red):
    """Thin-layer mobility / (eps zeta/eta) with salt polarisation;
    omega_red = omega a^2/D. Salt storage in the layer and fluid inertia are
    neglected.
    Returns electric part, chemi-osmotic part and surface salt amplitude."""
    lam = np.sqrt(1j * omega_red)
    decay = 2 + lam - lam / (1 + lam)
    lhs = np.array([[2 + 2 * mat[0, 0], decay + 2 * mat[0, 1]],
                    [-2 + 2 * mat[1, 0], decay + 2 * mat[1, 1]]])
    phi_s, salt_s = np.linalg.solve(lhs, np.array([-3.0, 3.0], dtype=complex))
    return -2 / 3 * phi_s, 2 / 3 * chemi_slip(zeta) / zeta * salt_s, salt_s


# ---- tests of the law: field, then flow, without the derived formulas ----
worst_field = worst_flow = 0.0
for du in (0.1, 0.5, 1.0, 4.0):
    target = 1.5 / (1 + du)
    err_coarse = abs(tangential_factor(du, 1e-5) - target)
    factor = tangential_factor(du, 1e-6)
    err_fine = abs(factor - target)
    assert err_coarse < 2e-3 and err_fine < 0.3 * err_coarse
    worst_field = max(worst_field, err_fine)
    # finite kappa*a leaves an error of order 1/(kappa*a) = 1e-4
    err_flow = abs(reciprocal_mobility(1e4, 1 - factor) - 1 / (1 + du))
    assert err_flow < 2e-3
    worst_flow = max(worst_flow, err_flow)
for kappa_a in (0.1, 1.0, 10.0, 100.0):   # zero dipole: 2/3 at every kappa*a
    assert abs(reciprocal_mobility(kappa_a, 0.0) - 2 / 3) < 1e-7

# ---- tests of slip coefficients at finite zeta ----
for z in (-1.0, -2.5, -5.0):
    electro = layer_integral(lambda x: x * np.sinh(psi_profile(x, z)))
    chemi = layer_integral(lambda x: x * (np.cosh(psi_profile(x, z)) - 1))
    assert abs(electro - z) < 1e-6
    assert abs(chemi - chemi_slip(z)) < 1e-6

# ---- test of the two-ion problem when only counterions conduct ----
for z in (-1.0, -4.0, -8.0):
    for du in (0.05, 0.5, 2.0):
        only_counter = np.array([[2 * du, 2 * du], [0.0, 0.0]])
        el, ch, _ = two_ion_mobility(z, only_counter, 0.0)
        closed = 1 - du / (1 + 2 * du) * (1 + chemi_slip(z) / abs(z))
        assert abs(el + ch - closed) < 1e-10
        above = chemi_slip(z) / abs(z) < du / (1 + du)
        assert ((el + ch).real > 1 / (1 + du)) == above

# ---- worked example: round, rough parameters of a silica slurry ----
temperature, eps_r, eta = 298.15, 78.4, 0.89e-3
diffusivity, salt_molar = 2.0e-9, 0.010
radius, zeta_volt = 100e-9, -0.060
stern_charge, stern_mobility_ratio = 0.10, 0.5
field, frequency, water_density = 1.0e3, 1.0e6, 997.0

thermal_volt = const.k * temperature / const.e
eps = eps_r * const.epsilon_0
number_density = salt_molar * 1e3 * const.N_A
kappa = np.sqrt(2 * number_density * const.e / (eps * thermal_volt))
kappa_a = kappa * radius
ion_mobility = diffusivity / thermal_volt
k_bulk = 2 * number_density * const.e * ion_mobility
m = eps * thermal_volt**2 / (eta * diffusivity)
k_stern = stern_charge * stern_mobility_ratio * ion_mobility
stern_du = k_stern / (k_bulk * radius)


def diffuse_conductivity(zeta_v):
    z = zeta_v / thermal_volt
    return 2 * k_bulk / kappa * (np.cosh(z / 2) - 1) * (1 + 2 * m)


def case(zeta_v):
    """Dukhin number and layer matrix; checks the conductivity formula."""
    mat = layer_matrix(zeta_v / thermal_volt, kappa_a, m, stern_du)
    du = (k_stern + diffuse_conductivity(zeta_v)) / (k_bulk * radius)
    assert abs((mat[0, 0] - mat[1, 0]) / 2 - du) < 1e-7
    return du, mat


zeta_red = zeta_volt / thermal_volt
du, mat = case(zeta_volt)
law = 1 / (1 + du)
beta = (2 * du - 1) / (2 * du + 2)
smol = eps * zeta_volt / eta
el0, ch0, salt0 = two_ion_mobility(zeta_red, mat, 0.0)
omega = 2 * np.pi * frequency
el1, ch1, salt1 = two_ion_mobility(zeta_red, mat, omega * radius**2 / diffusivity)
el_inf, ch_inf, _ = two_ion_mobility(zeta_red, mat, 1e14)
assert abs(el_inf + ch_inf - law) < 1e-5   # no salt polarisation: law returns
assert abs(salt1) < abs(salt0)
static, fast = (el0 + ch0).real, el1 + ch1
finite = reciprocal_mobility(kappa_a, beta)
henry = reciprocal_mobility(kappa_a, -0.5)

print(f"Largest error, surface field factor: {worst_field:.1e}")
print(f"Largest error, mobility factor at kappa*a=1e4: {worst_flow:.1e}")
print(f"Temperature: {temperature:.2f} K")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Viscosity: {eta*1e3:.2f} mPa s")
print(f"Ion diffusivity: {diffusivity*1e4:.1e} cm2/s")
print(f"Salt concentration: {salt_molar*1e3:.0f} mM")
print(f"Particle radius: {radius*1e9:.0f} nm")
print(f"Zeta potential: {zeta_volt*1e3:.0f} mV")
print(f"Stern charge density: {stern_charge*100:.0f} uC/cm2")
print(f"Stern/bulk ion mobility ratio: {stern_mobility_ratio:.1f}")
print(f"Thermal voltage kT/e: {thermal_volt*1e3:.2f} mV")
print(f"Reduced zeta potential: {zeta_red:.3f}")
print(f"Debye length: {1e9/kappa:.2f} nm")
print(f"kappa*a: {kappa_a:.1f}")
print(f"Bulk ion mobility: {ion_mobility*1e4:.2e} cm2/Vs")
print(f"Bulk conductivity: {k_bulk*10:.2f} mS/cm")
print(f"Convection parameter m: {m:.3f}")
print(f"Diffuse surface conductivity: {diffuse_conductivity(zeta_volt)*1e9:.2f} nS")
print(f"Stern surface conductivity: {k_stern*1e9:.2f} nS")
print(f"Total surface conductivity: {(k_stern+diffuse_conductivity(zeta_volt))*1e9:.2f} nS")
print(f"K_bulk * radius: {k_bulk*radius*1e9:.2f} nS")
print(f"Dukhin number: {du:.3f}")
print(f"Dipole coefficient beta: {beta:.3f}")
print(f"Reduction factor 1/(1+Du): {law:.3f}")
print(f"Smoluchowski mobility: {smol*1e4:.3e} cm2/Vs")
print(f"Mobility with surface conduction: {smol*law*1e4:.3e} cm2/Vs")
print(f"Same, converted: {smol*law*1e8:.2f} um/s per V/cm")
print(f"Apparent zeta from plain Smoluchowski: {zeta_volt*law*1e3:.1f} mV")
for other in (50e-9, 200e-9):
    print(f"Factor 1/(1+Du) at radius {other*1e9:.0f} nm: {1/(1+du*radius/other):.3f}")
print(f"Steady field, with salt polarisation, factor: {static:.3f}")
print(f"  electric part: {el0.real:.3f}")
print(f"  chemi-osmotic part: {ch0.real:.3f}")
print(f"  change relative to the law: {100*(static/law-1):.1f} %")
print(f"Frequency: {frequency/1e6:.0f} MHz")
print(f"  omega a^2/D: {omega*radius**2/diffusivity:.1f}")
print(f"  salt amplitude / steady amplitude: {abs(salt1)/abs(salt0):.3f}")
print(f"  factor, magnitude: {abs(fast):.3f}")
print(f"  factor, phase: {np.degrees(np.angle(fast)):.2f} degrees")
print(f"  change of magnitude relative to the law: {100*(abs(fast)/law-1):.1f} %")
print(f"  displacement/conduction current: {omega*eps/k_bulk:.3f}")
print(f"  omega/(D kappa^2): {omega/(diffusivity*kappa**2):.3f}")
print(f"  fluid inertia omega a^2 rho/eta: {omega*radius**2*water_density/eta:.3f}")
zeta_high = -0.120
du_high, mat_high = case(zeta_high)
el_h, ch_h, _ = two_ion_mobility(zeta_high / thermal_volt, mat_high, 0.0)
print(f"Second zeta potential: {zeta_high*1e3:.0f} mV")
print(f"  Dukhin number: {du_high:.3f}")
print(f"  factor 1/(1+Du): {1/(1+du_high):.3f}")
print(f"  steady factor with salt polarisation: {(el_h+ch_h).real:.3f}")
print(f"  change relative to the law: {100*((el_h+ch_h).real*(1+du_high)-1):.1f} %")
print(f"Finite kappa*a change, small-zeta estimate for uniform salt: {100*(finite/law-1):.1f} %")
print(f"Same change if Du were zero: {100*(henry-1):.1f} %")
print(f"Applied field: {field/100:.0f} V/cm")
print(f"Drift speed: {abs(smol*law*field)*1e6:.1f} um/s")
print(f"Field nonlinearity E a/(kT/e): {field*radius/thermal_volt:.4f}")
print("OK")
```

Printed output:

```
Largest error, surface field factor: 1.0e-05
Largest error, mobility factor at kappa*a=1e4: 4.2e-04
Temperature: 298.15 K
Relative permittivity: 78.4
Viscosity: 0.89 mPa s
Ion diffusivity: 2.0e-05 cm2/s
Salt concentration: 10 mM
Particle radius: 100 nm
Zeta potential: -60 mV
Stern charge density: 10 uC/cm2
Stern/bulk ion mobility ratio: 0.5
Thermal voltage kT/e: 25.69 mV
Reduced zeta potential: -2.335
Debye length: 3.04 nm
kappa*a: 32.9
Bulk ion mobility: 7.78e-04 cm2/Vs
Bulk conductivity: 1.50 mS/cm
Convection parameter m: 0.257
Diffuse surface conductivity: 1.06 nS
Stern surface conductivity: 3.89 nS
Total surface conductivity: 4.95 nS
K_bulk * radius: 15.02 nS
Dukhin number: 0.329
Dipole coefficient beta: -0.128
Reduction factor 1/(1+Du): 0.752
Smoluchowski mobility: -4.680e-04 cm2/Vs
Mobility with surface conduction: -3.520e-04 cm2/Vs
Same, converted: -3.52 um/s per V/cm
Apparent zeta from plain Smoluchowski: -45.1 mV
Factor 1/(1+Du) at radius 50 nm: 0.603
Factor 1/(1+Du) at radius 200 nm: 0.859
Steady field, with salt polarisation, factor: 0.750
  electric part: 0.811
  chemi-osmotic part: -0.061
  change relative to the law: -0.3 %
Frequency: 1 MHz
  omega a^2/D: 31.4
  salt amplitude / steady amplitude: 0.360
  factor, magnitude: 0.752
  factor, phase: 0.03 degrees
  change of magnitude relative to the law: -0.1 %
  displacement/conduction current: 0.029
  omega/(D kappa^2): 0.029
  fluid inertia omega a^2 rho/eta: 0.070
Second zeta potential: -120 mV
  Dukhin number: 0.647
  factor 1/(1+Du): 0.607
  steady factor with salt polarisation: 0.581
  change relative to the law: -4.3 %
Finite kappa*a change, small-zeta estimate for uniform salt: -2.5 %
Same change if Du were zero: -7.3 %
Applied field: 10 V/cm
Drift speed: 35.2 um/s
Field nonlinearity E a/(kT/e): 0.0039
OK
```
